**Two-stream transport: telegrapher equation and mean-square displacement**

Carriers move at speed $v$ to the right or left and reverse at rate $\gamma$; $\tau=1/(2\gamma)$ is the current relaxation time and $D=v^2\tau$ the diffusion constant. The result under test is $\langle x^2\rangle=2D[t-\tau(1-e^{-t/\tau})]$ for a start at $x=0$, with the limits $(vt)^2$ and $2Dt$. The program asserts that Fourier solutions of the two-stream equations satisfy the telegrapher equation, and that the Bessel-function density has the matching Fourier transform and moments. It also asserts that a grid integration reproduces the displacement to a relative tolerance of $2\times10^{-4}$. Three sets of 200 000 random walkers, with balanced starts, all-right starts and direction-randomizing events, must agree with the formula within 4.5 standard errors. The output shows the limiting laws crossing at $t=2\tau$, where the true value is 0.568 of their common value. It also shows that $\langle x^2\rangle$ stays above 90 per cent of $(vt)^2$ only before about $0.32\tau$, and rises above 90 per cent of $2Dt$ only after about $10\tau$.

## Numerical check

```python
"""Two-stream transport in one dimension with random reversals.

Carriers move at speed v to the right or left and reverse at rate gamma.
Result under test: the total density obeys the telegrapher equation
    n_tt + n_t/tau = v^2 n_xx,   tau = 1/(2 gamma),
and carriers starting at x = 0 have the mean-square displacement
    M(t) = 2 D [t - tau (1 - exp(-t/tau))],   D = v^2 tau,
which crosses from (v t)^2 to 2 D t.
bias u = (fraction starting right) - (fraction starting left).
All quantities are in Hartree atomic units unless a label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc, i0e, i1e

v = 0.2
gamma = 0.001
tau = 1 / (2 * gamma)
D = v**2 * tau
path = v * tau
multiples = np.array([0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0])
times = multiples * tau
walker_count = 200_000
rng = np.random.default_rng(12345)


def msd_formula(t):
    return 2 * D * (t + tau * np.expm1(-t / tau))


def mean_formula(t, bias):
    return -bias * path * np.expm1(-t / tau)


def inner_density(x, t, bias):
    """Density of carriers that have reversed at least once, |x| < v t."""
    s = np.sqrt(t**2 - (x / v)**2)
    scale = gamma / (2 * v) * np.exp(gamma * (s - t))
    return scale * (i0e(gamma * s) + (t + bias * x / v) / s * i1e(gamma * s))


def generator(k):
    """Two-stream equations for amplitudes of exp(i k x)."""
    return np.array([[-gamma - 1j * v * k, gamma],
                     [gamma, -gamma + 1j * v * k]])


def walk(event_rate, reversal_probability, right_fraction):
    """Follow walkers from event to event; no time step is involved."""
    position = np.zeros(walker_count)
    clock = np.zeros(walker_count)
    direction = np.where(rng.random(walker_count) < right_fraction, 1.0, -1.0)
    record = np.zeros((len(times), walker_count))
    while clock.min() <= times[-1]:
        wait = rng.exponential(1 / event_rate, walker_count)
        end = clock + wait
        for i, t in enumerate(times):
            now = (clock <= t) & (t < end)
            record[i, now] = (position[now]
                              + v * direction[now] * (t - clock[now]))
        position += v * direction * wait
        clock = end
        turned = rng.random(walker_count) < reversal_probability
        direction = np.where(turned, -direction, direction)
    return record


def grid_msd(steps_per_tau=200):
    """Integrate the two-stream equations: half scatter, shift, half scatter."""
    dt = tau / steps_per_tau
    steps = int(round(multiples[-1] * steps_per_tau))
    wanted = {int(round(m * steps_per_tau)) for m in multiples}
    x = v * dt * np.arange(-steps - 1, steps + 2)
    right = np.zeros(len(x))
    left = np.zeros(len(x))
    right[steps + 1] = left[steps + 1] = 0.5
    exchange = (gamma * dt / 2) / (1 + gamma * dt / 2)  # implicit midpoint
    result = []
    for step in range(1, steps + 1):
        flow = exchange * (right - left)
        right, left = np.roll(right - flow, 1), np.roll(left + flow, -1)
        flow = exchange * (right - left)
        right, left = right - flow, left + flow
        if step in wanted:
            result.append(np.sum(x**2 * (right + left)))
    return np.array(result)


# Telegrapher equation: finite time differences of the two-stream solution.
h = 1.0
for k in np.array([0.2, 0.5, 1.5]) / path:
    for start in ([0.5, 0.5], [1.0, 0.0]):
        before, here, after = [np.sum(expm(generator(k) * t) @ start)
                               for t in (tau - h, tau, tau + h)]
        second = (after - 2 * here + before) / h**2
        first = (after - before) / (2 * h)
        residual = second + first / tau + (v * k)**2 * here
        assert abs(residual) < 1e-4 * (v * k)**2

# Decay rates of long and short waves, from diagonalization.
k_long, k_short = 0.1 / path, 1.5 / path
slow_rate = -np.max(np.linalg.eigvals(generator(k_long)).real)
assert np.isclose(slow_rate, gamma - np.sqrt(gamma**2 - (v * k_long)**2),
                  rtol=1e-9)
slow_ratio = slow_rate / (D * k_long**2)
assert abs(slow_ratio - 1) < 0.02
short_values = np.linalg.eigvals(generator(k_short))
assert np.allclose(short_values.real, -gamma, rtol=1e-9)
assert np.allclose(np.abs(short_values.imag),
                   np.sqrt((v * k_short)**2 - gamma**2), rtol=1e-9)

# Full density against the matrix exponential, and its moments.
nodes, weights = np.polynomial.legendre.leggauss(200)
for t in times:
    x, w = v * t * nodes, v * t * weights
    for u in (0.0, 1.0):
        inner = inner_density(x, t, u)
        fronts = np.exp(-gamma * t) * np.array([1 + u, 1 - u]) / 2
        ends = np.array([v * t, -v * t])
        for k in np.array([0.0, 0.2, 0.5, 1.5]) / path:
            transform = (np.sum(w * inner * np.exp(-1j * k * x))
                         + np.sum(fronts * np.exp(-1j * k * ends)))
            direct = np.sum(expm(generator(k) * t) @ [(1 + u) / 2, (1 - u) / 2])
            assert abs(transform - direct) < 1e-9
        second_moment = np.sum(w * inner * x**2) + np.sum(fronts * ends**2)
        first_moment = np.sum(w * inner * x) + np.sum(fronts * ends)
        assert np.isclose(second_moment, msd_formula(t), rtol=1e-8)
        assert abs(first_moment - mean_formula(t, u)) < 1e-8 * path

# Mean-square displacement from the grid; splitting error is of order dt^2.
msd = msd_formula(times)
msd_grid = grid_msd()
assert np.allclose(msd_grid, msd, rtol=2e-4)
early_ratio = msd_grid[0] / (v * times[0])**2
assert abs(early_ratio - (1 - times[0] / (3 * tau))) < 1e-3
assert np.isclose(msd_grid[-1], 2 * D * (times[-1] - tau), rtol=2e-4)

# Random walkers: balanced start, all-right start, randomizing events.
balanced = walk(gamma, 1.0, 0.5)
all_right = walk(gamma, 1.0, 1.0)
randomized = walk(1 / tau, 0.5, 0.5)
for record in (balanced, all_right, randomized):
    error = np.std(record**2, axis=1) / np.sqrt(walker_count)
    assert np.all(np.abs(np.mean(record**2, axis=1) - msd) < 4.5 * error)
for record, u in ((balanced, 0.0), (all_right, 1.0)):
    error = np.std(record, axis=1) / np.sqrt(walker_count)
    assert np.all(np.abs(record.mean(axis=1) - mean_formula(times, u))
                  < 4.5 * error)
msd_walk = np.mean(balanced**2, axis=1)
msd_error = np.std(balanced**2, axis=1) / np.sqrt(walker_count)

# Shape of the walker distribution: fronts and central part.
front_walk, front_theory, centre_walk, centre_theory = [], [], [], []
for i, t in enumerate(times):
    distance = np.abs(balanced[i])
    assert distance.max() <= v * t * (1 + 1e-9)
    front_walk.append(np.mean(distance >= v * t * (1 - 1e-9)))
    front_theory.append(np.exp(-gamma * t))
    half_width = 0.5 * min(path, v * t)
    centre_walk.append(np.mean(distance < half_width))
    centre_theory.append(np.sum(half_width * weights
                                * inner_density(half_width * nodes, t, 0.0)))
for seen, expected in ((front_walk, front_theory),
                       (centre_walk, centre_theory)):
    seen, expected = np.array(seen), np.array(expected)
    error = np.sqrt(expected * (1 - expected) / walker_count)
    assert np.all(np.abs(seen - expected) < 4.5 * error)

# Ordinary diffusion: leakage beyond the fronts and late central density.
i2 = int(np.argmin(np.abs(multiples - 2)))
t2 = times[i2]


def gaussian(x, t):
    return np.exp(-x**2 / (4 * D * t)) / np.sqrt(4 * np.pi * D * t)


leak = 1 - quad(gaussian, -v * t2, v * t2, args=(t2,))[0]
assert np.isclose(leak, erfc(np.sqrt(t2 / (4 * tau))), rtol=1e-8)
centre_ratio = inner_density(0.0, times[-1], 0.0) / gaussian(0.0, times[-1])
assert abs(centre_ratio - 1) < 0.02

# Crossing of the limiting laws and their ranges of use.
crossing = brentq(lambda t: (v * t)**2 - 2 * D * t, 0.1 * tau, 10 * tau)
assert np.isclose(crossing, 2 * tau)
cross_ratio = msd_grid[i2] / (v * t2)**2
assert np.isclose(cross_ratio, (1 + np.exp(-2)) / 2, rtol=2e-4)
ballistic_end = brentq(lambda t: msd_formula(t) / (v * t)**2 - 0.9,
                       0.01 * tau, 5 * tau)
diffusive_start = brentq(lambda t: msd_formula(t) / (2 * D * t) - 0.9,
                         tau, 50 * tau)

time_unit = physical_constants["atomic unit of time"][0]
length_unit = physical_constants["atomic unit of length"][0]
print("All values in Hartree atomic units unless marked")
print(f"speed v = {v:.3f}")
print(f"reversal rate gamma = {gamma:.4f}")
print(f"relaxation time tau = {tau:.1f}")
print(f"tau in fs = {tau * time_unit * 1e15:.3f}")
print(f"length v*tau = {path:.1f} bohr")
print(f"v*tau in nm = {path * length_unit * 1e9:.3f}")
print(f"diffusion constant D = {D:.2f}")
print(f"D in cm^2/s = {D * length_unit**2 / time_unit * 1e4:.3f}")
print(f"number of walkers = {walker_count}")
print("Mean-square displacement in bohr^2:")
print("t/tau  (vt)^2  2Dt  formula  grid  walkers  std.error")
for i, t in enumerate(times):
    print(f"{multiples[i]:4.1f} {(v * t)**2:10.1f} {2 * D * t:9.1f} "
          f"{msd[i]:10.2f} {msd_grid[i]:10.2f} {msd_walk[i]:10.2f} "
          f"{msd_error[i]:7.2f}")
print(f"limiting laws cross at t/tau = {crossing / tau:.3f}")
print(f"M/(vt)^2 at the crossing = {msd[i2] / (v * t2)**2:.4f}")
print(f"M = 0.9 (vt)^2 at t/tau = {ballistic_end / tau:.4f}")
print(f"M = 0.9 (2Dt) at t/tau = {diffusive_start / tau:.4f}")
print(f"late offset -2*D*tau = {-2 * D * tau:.1f} bohr^2")
print("At t = 2 tau, balanced start:")
print(f"unreversed fraction, formula = {front_theory[i2]:.4f}")
print(f"unreversed fraction, walkers = {front_walk[i2]:.4f}")
print(f"fraction |x| < v*tau/2, formula = {centre_theory[i2]:.4f}")
print(f"fraction |x| < v*tau/2, walkers = {centre_walk[i2]:.4f}")
print(f"Gaussian fraction beyond fronts = {leak:.4f}")
print("At t = 2 tau, all starting right:")
print(f"mean x, formula = {mean_formula(t2, 1.0):.2f} bohr")
print(f"mean x, walkers = {all_right[i2].mean():.2f} bohr")
print(f"<x^2>, walkers = {np.mean(all_right[i2]**2):.1f} bohr^2")
print(f"variance, formula = {msd[i2] - mean_formula(t2, 1.0)**2:.1f} bohr^2")
print(f"variance, walkers = {all_right[i2].var():.1f} bohr^2")
print("Randomizing events at rate 1/tau, t = 2 tau:")
print(f"<x^2>, walkers = {np.mean(randomized[i2]**2):.1f} bohr^2")
print(f"slow decay rate/(D k^2) at k*v*tau = 0.1: {slow_ratio:.4f}")
print(f"central density/Gaussian at 20 tau = {centre_ratio:.4f}")
print("verified")
```

Printed output:

```
All values in Hartree atomic units unless marked
speed v = 0.200
reversal rate gamma = 0.0010
relaxation time tau = 500.0
tau in fs = 12.094
length v*tau = 100.0 bohr
v*tau in nm = 5.292
diffusion constant D = 20.00
D in cm^2/s = 23.154
number of walkers = 200000
Mean-square displacement in bohr^2:
t/tau  (vt)^2  2Dt  formula  grid  walkers  std.error
 0.1      100.0    2000.0      96.75      96.76      96.70    0.04
 0.5     2500.0   10000.0    2130.61    2130.65    2130.19    1.74
 1.0    10000.0   20000.0    7357.59    7357.66    7366.27    8.42
 2.0    40000.0   40000.0   22706.71   22706.82   22679.29   36.08
 5.0   250000.0  100000.0   80134.76   80134.98   80409.61  182.46
10.0  1000000.0  200000.0  180000.91  180001.28  180656.04  483.67
20.0  4000000.0  400000.0  380000.00  380000.69  379530.15 1109.74
limiting laws cross at t/tau = 2.000
M/(vt)^2 at the crossing = 0.5677
M = 0.9 (vt)^2 at t/tau = 0.3247
M = 0.9 (2Dt) at t/tau = 9.9995
late offset -2*D*tau = -20000.0 bohr^2
At t = 2 tau, balanced start:
unreversed fraction, formula = 0.3679
unreversed fraction, walkers = 0.3671
fraction |x| < v*tau/2, formula = 0.1677
fraction |x| < v*tau/2, walkers = 0.1680
Gaussian fraction beyond fronts = 0.3173
At t = 2 tau, all starting right:
mean x, formula = 86.47 bohr
mean x, walkers = 86.99 bohr
<x^2>, walkers = 22746.3 bohr^2
variance, formula = 15230.3 bohr^2
variance, walkers = 15179.7 bohr^2
Randomizing events at rate 1/tau, t = 2 tau:
<x^2>, walkers = 22632.1 bohr^2
slow decay rate/(D k^2) at k*v*tau = 0.1: 1.0102
central density/Gaussian at 20 tau = 0.9872
verified
```
